# Capacitance Limit for Room-Temperature Coulomb Blockade in a Metal Nanocrystal

## Problem

A metal nanocrystal in a memory cell lies in oxide between a channel and a control gate. It exchanges electrons with the channel by tunnelling. Let \(C\) be its total capacitance to all surroundings, and let \(E_c=e^2/(2C)\) be its charging energy.

1. How small must \(C\) be for \(E_c\) to exceed \(10k_BT\) at \(T=300\) K?
2. What does the factor ten secure, and what does an offset charge do to it?
3. Does an iridium sphere of diameter 5 nm in SiO₂ meet the criterion, with 3 nm of tunnel oxide below it and 8 nm of control oxide above? If not, how small must the sphere be in the same oxides?

Treat the channel and gate as ideal conducting planes at fixed voltages, and the oxide as a linear dielectric with \(\varepsilon_r=3.9\). Tunnelling is weak enough for the number \(N\) of extra electrons to be a whole number.

## Solution

### The cost of one electron

Let \(C_1\) be the capacitance to the grounded channel, \(C_2\) that to the gate at voltage \(V_g\), and \(C=C_1+C_2\). The dot carries charge \(-Ne\), with \(e>0\). If its potential is \(\phi\), charge balance gives

\[
-Ne=C_1\phi+C_2(\phi-V_g),
\qquad
\phi=\frac{C_2V_g-Ne}{C}.
\]

The capacitors store the energy

\[
U=\tfrac12C_1\phi^2+\tfrac12C_2(\phi-V_g)^2 .
\]

The gate source has delivered the charge \(C_2(V_g-\phi)\) at voltage \(V_g\), so it has done the work \(C_2V_g(V_g-\phi)\). The grounded channel does no electrical work. At fixed voltages the relevant energy is the stored energy minus the source work:

\[
\begin{aligned}
F&=\tfrac12C_1\phi^2+\tfrac12C_2\phi^2-C_2V_g\phi+\tfrac12C_2V_g^2
-C_2V_g^2+C_2V_g\phi\\
&=\tfrac12C\phi^2-\tfrac12C_2V_g^2 .
\end{aligned}
\]

Inserting \(\phi\), and defining \(n_g=C_2V_g/e\), gives

\[
F(N)=\frac{(Ne-C_2V_g)^2}{2C}-\tfrac12C_2V_g^2
=E_c(N-n_g)^2+\text{constant}.
\]

The first electron therefore costs

\[
F(1)-F(0)=E_c\left[(1-n_g)^2-n_g^2\right]=E_c(1-2n_g).
\]

This equals \(E_c\) at \(n_g=0\). A trapped charge nearby, or a work-function difference between dot and channel, adds a term linear in \(N\) and so also shifts \(n_g\). The next electron costs \(F(2)-F(1)=E_c(3-2n_g)\). Successive costs thus differ by \(2E_c=e^2/C\), which should not be confused with \(E_c\) itself.

### The capacitance bound

At \(n_g=0\) the requirement is

\[
\frac{e^2}{2C}>10k_BT .
\]

Both \(C\) and \(k_BT\) are positive. Multiplying by \(C\) and dividing by \(10k_BT\) keeps the direction of the inequality:

\[
C<C_{\max}=\frac{e^2}{20k_BT}.
\]

At 300 K,

\[
C_{\max}=
\frac{(1.602\times10^{-19}\ \mathrm C)^2}
{20(1.381\times10^{-23}\ \mathrm{J/K})(300\ \mathrm K)}
=3.10\times10^{-19}\ \mathrm F=0.31\ \mathrm{aF}.
\]

The corresponding energy is \(10k_BT=258.5\) meV. Since \(C_{\max}\propto1/T\), the bound tightens to 0.26 aF at 85 °C (358.15 K).

### What the factor ten secures

Write \(x=E_c/(k_BT)\). If the charge states differ in weight only through \(F(N)\), then at \(n_g=0\) the probability of finding \(N\ne0\) is

\[
P=\frac{2e^{-x}+2e^{-4x}+\cdots}{1+2e^{-x}+2e^{-4x}+\cdots}.
\]

The factors of two count electrons added and removed. For \(x=10\) the leading term gives \(P\approx2e^{-10}=9.1\times10^{-5}\). Ten is a chosen margin; nothing changes abruptly there.

An offset charge weakens this protection. At \(n_g=1/4\) the first electron costs \(E_c/2=5k_BT\), and \(P\) rises to \(6.7\times10^{-3}\), close to \(e^{-5}\). For \(0\le n_g<1/2\), demanding that this cost still exceed \(10k_BT\) gives

\[
E_c(1-2n_g)>10k_BT
\quad\Longrightarrow\quad
C<(1-2n_g)C_{\max}.
\]

At \(n_g=1/4\) the permitted capacitance is halved, to about 0.15 aF. At \(n_g=1/2\) the states \(N=0\) and \(N=1\) have equal energy, and no positive capacitance suffices.

### From capacitance to size

Consider first a sphere of radius \(R\) carrying one charge \(e\) in unbounded oxide, and let \(\varepsilon=\varepsilon_0\varepsilon_r\). Gauss's law gives the field \(e/(4\pi\varepsilon r^2)\) outside it. The field energy is

\[
\int_R^\infty\frac{\varepsilon}{2}
\left(\frac{e}{4\pi\varepsilon r^2}\right)^2 4\pi r^2\,dr
=\frac{e^2}{8\pi\varepsilon}\int_R^\infty\frac{dr}{r^2}
=\frac{e^2}{8\pi\varepsilon R}.
\]

Equating this to \(e^2/(2C)\) yields \(C=4\pi\varepsilon R\). For \(R=2.5\) nm this is 1.085 aF, or 0.434 aF per nanometre of radius. An isolated sphere at the bound would have \(R=0.3099/0.434=0.714\) nm.

The channel increases the capacitance because the opposite charge induced in it reduces the magnitude of the dot's potential at a given dot charge. To find the increase, place the sphere's centre at height \(d=3.0+2.5=5.5\) nm above the channel. A charge \(q_1=4\pi\varepsilon RV\) at the centre gives the sphere potential \(V\). Grounding the channel requires an image \(-q_1\) at height \(-d\), which disturbs the sphere.

The disturbance can be cancelled. Let an external charge lie at distance \(s\) from the sphere's centre, and consider the point on the same ray at distance \(R^2/s\). Every point on the sphere is closer to this inner point than to the external charge by the factor \(R/s\). An inner charge of opposite sign and relative size \(R/s\) therefore cancels the external potential on the sphere. This new charge needs its own image in the channel, and so on. If \(h_n\) is the height of \(q_n\), starting with \(h_1=d\), its channel image lies at distance \(d+h_n\) from the centre, so

\[
q_{n+1}=\frac{R}{d+h_n}\,q_n,
\qquad
h_{n+1}=d-\frac{R^2}{d+h_n}.
\]

The total charge on the sphere, relative to \(q_1\), is

\[
1+0.2273+0.0545+0.0131+0.0031+\cdots=1.299,
\]

and hence \(C=1.299\times1.085=1.409\) aF.

With the gate present, each charge has an infinite row of images in the two planes. Nine charges on the axis inside the sphere were adjusted numerically, with these images included, to make the sphere an equipotential. Their sum gives \(C=1.454\) aF. At points not used in the adjustment, the sphere potential was uniform, and the gate potential zero, to within \(10^{-3}\) of the sphere potential.

The charging energy of the 5 nm dot is therefore

\[
E_c=258.5\ \mathrm{meV}\times\frac{0.3099}{1.454}=55.1\ \mathrm{meV}=2.13\,k_BT .
\]

It fails the criterion. At \(n_g=0\) the probability of a wrong electron number is 0.19. This is the best case. A work-function difference \(\Delta W\) shifts \(n_g\) by \(C\,\Delta W/e^2\), about 0.9 per 0.1 eV for this dot, so a real dot sits at a whole-number \(n_g\) only if the gate voltage is tuned to put it there. With unchanged capacitance, the dot would meet the criterion only below \(300\times2.13/10\approx64\) K.

Reducing the sphere while holding both oxide thicknesses fixed brings \(C\) to the bound at \(R=0.646\) nm, a diameter of about 1.3 nm.

### Cases compared at 300 K

| Surroundings | Diameter (nm) | \(C\) (aF) | \(E_c\) (meV) | \(E_c/k_BT\) |
|---|---:|---:|---:|---:|
| Oxide alone | 5.0 | 1.085 | 73.8 | 2.86 |
| Channel | 5.0 | 1.409 | 56.9 | 2.20 |
| Channel and gate | 5.0 | 1.454 | 55.1 | 2.13 |
| Oxide alone | 1.43 | 0.310 | 258.5 | 10 |
| Channel and gate | 1.29 | 0.310 | 258.5 | 10 |

The last two rows are spheres chosen to lie at the bound. The planes matter less for the smaller sphere, whose radius is a smaller fraction of its distance from the channel.

### How far the small-sphere result can be trusted

The first four points below strain the model for the 1.3 nm sphere; the fifth, tunnelling, does not.

**Discrete levels.** With a rough lattice constant of 0.384 nm and four atoms per cubic cell, the sphere holds about 80 iridium atoms. Taking roughly one state per eV per atom, both spins included, and two electrons per orbital level, the mean spacing is \(2/(80\ \mathrm{eV}^{-1})=25\) meV. This is a tenth of \(E_c\) but close to \(k_BT\), so accurate probabilities would need the actual levels.

**Field.** One electron produces about 9 MV/cm at the point of the sphere facing the channel, near a rough oxide breakdown field of 10 MV/cm. A breakdown field for a film need not apply to so small a region, and the linear oxide response assumed here is not tested at such fields.

**Electrical radius.** If the charge effectively sits 0.1 nm farther out, with the oxide thicknesses held fixed, \(C\) rises by 17% and \(E_c\) falls to about \(8.5k_BT\).

**Local permittivity.** Suppose the first \(\delta=0.3\) nm of oxide responds with \(\varepsilon_s=2.1\), a rough value. For an isolated sphere, adding the potential drops of successive shells gives

\[
\frac1C=\frac1{4\pi\varepsilon_0}
\left[\frac1{\varepsilon_s}\left(\frac1R-\frac1{R+\delta}\right)
+\frac1{\varepsilon_r(R+\delta)}\right].
\]

At \(R=0.646\) nm, \(C\) falls to 0.786 of its uniform-oxide value, which raises \(E_c\) of the isolated sphere by 27%; with the channel and gate present, the same shell raises it by about 30%. The last two corrections act in opposite directions. They change the diameter assigned to 0.31 aF, not the capacitance bound itself.

**Tunnelling.** Take a rough barrier of 4.4 eV, lowered throughout by \(e^2/C=0.52\) eV (the full drop across the tunnel oxide with one extra electron), and a tunnelling mass \(m^*=0.4m_e\). Then \(\kappa=\sqrt{2m^*\Phi}/\hbar=6.38\ \mathrm{nm^{-1}}\), where \(\Phi=3.88\) eV. An electron crossing the dot at roughly \(10^6\) m/s strikes the dot's surface at a rate \(\nu\approx8\times10^{14}\ \mathrm{s^{-1}}\), its speed divided by the diameter. The level broadening is of order

\[
\hbar\nu e^{-2\kappa t}\sim10^{-17}\ \mathrm{eV},\qquad t=3\ \mathrm{nm},
\]

which is negligible beside \(E_c\). The estimate leaves out the image-force lowering of the barrier and the prefactor of the transmission. Together they could raise it by a factor of roughly ten to a hundred. A flat barrier of 3.1 eV, the rough value seen from the silicon conduction band, would give about \(10^{-15}\) eV before these factors. Either way the broadening remains negligible.

### The real memory cell

Metal nanocrystals a few nanometres across, with a tunnel oxide of a few nanometres, are the relevant real case; the 1.3 nm sphere is far below that size. A silicon channel is not an ideal conductor, and its depletion weakens the screening. For the 5 nm sphere, removing both planes altogether raises \(E_c\) only from 55 to 74 meV, so imperfect screening by the channel does not rescue the criterion. Neighbouring dots and non-spherical shapes also change \(C\), by amounts not calculated here.

Failing the criterion does not mean that a cell loses its data. The criterion concerns how sharply thermal equilibrium fixes the electron number. Retention concerns how slowly that equilibrium is reached, which depends on the tunnel barrier and on the states available to an escaping electron. The two questions are separate, and retention times are not calculated here. For the 5 nm dot at room temperature, weighting each \(N\) by \(e^{-x(N-n_g)^2}\) with \(x=2.13\) gives a mean electron number that stays within 0.03 of \(n_g\). The equilibrium single-electron steps are thus smeared to a weak ripple.

## Computed values

```
Room temperature: 300 K
Thermal energy: 25.85 meV
Ten times thermal energy: 258.5 meV
Elementary charge: 1.602177e-19 C
Boltzmann constant: 1.380649e-23 J/K
Capacitance bound at 300 K: 0.3099 aF
Hot temperature: 358.15 K
Capacitance bound when hot: 0.2596 aF
Addition spacing e^2/C at bound: 517.0 meV
Wrong-number probability, n_g=0: 9.079e-05
Wrong-number probability, n_g=1/4: 6.693e-03
Oxide relative permittivity: 3.9
Isolated sphere radius at bound: 0.714 nm
Isolated sphere diameter at bound: 1.428 nm
Tunnel oxide: 3.0 nm
Control oxide: 8.0 nm
Typical dot diameter: 5.0 nm
Typical dot, isolated C: 1.085 aF
Typical dot, channel only C: 1.409 aF
Typical dot, full stack C: 1.454 aF
Typical dot charging energy: 55.1 meV
Typical dot E_c/(k_B T): 2.13
Typical wrong-number probability: 0.192
Typical dot meets criterion below: 63.9 K
Largest radius in stack: 0.646 nm
Largest diameter in stack: 1.293 nm
Ir lattice constant (rough): 0.384 nm
Ir atoms in largest sphere: 80
Ir density of states (rough): 1.0 /(eV atom)
Mean level spacing: 25.0 meV
One-electron surface field: 9.05 MV/cm
Oxide breakdown field (rough): 10 MV/cm
Electrical radius shift (rough): 0.1 nm
C ratio after radius increase: 1.170
Reduced-permittivity shell: 0.3 nm
Shell relative permittivity (rough): 2.1
Isolated C ratio with shell: 0.786
Ir/SiO2 barrier (rough): 4.4 eV
Barrier lowered by e^2/C: 3.88 eV
Oxide tunnelling mass (rough): 0.4 m_e
Electron speed in dot (rough): 1.0e+06 m/s
Tunnel decay constant kappa: 6.38 1/nm
Attempt rate: 7.73e+14 1/s
Tunnel broadening estimate: 1.2e-17 eV
```
